# Effectiveness Above Unity in an Isothermal Porous Slab with Self-Inhibited Deposition: a numerical check

```python
# RESULT UNDER TEST: an isothermal porous slab with rate r(c)=k*c/(1+K*c)^2
# can have effectiveness eta = (mean rate)/(surface rate) above one,
# for some thickness, if and only if beta = K*c_surface exceeds one.
# u = c/c_surface, x = depth coordinate (0 centre, 1 face), u0 = u(0)
# Phi = L^2 r(c_surface)/(D c_surface), L = half-thickness
# g(u) = r(c)/r(c_surface); the balance is u'' = Phi*g(u)
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize_scalar

NODES, WEIGHTS = np.polynomial.legendre.leggauss(120)


def relative_rate(u, beta):
    # abs() only keeps trial iterates regular; physical u is nonnegative
    return u * (1 + beta)**2 / (1 + beta * np.abs(u))**2


def exact_solution(u0, beta):
    """Phi and eta from the first integral, for given centre values."""
    u0 = np.atleast_1d(np.asarray(u0, dtype=float))[:, None]
    a = 1 + beta * u0

    def area(du):  # integral of g from u0 to u0+du
        q = beta * du / a
        return ((1 + beta) / beta)**2 * (np.log1p(q) - q / (a * (1 + q)))

    t_end = np.arccosh(1 / u0)
    t = t_end * (NODES + 1) / 2
    du = 2 * u0 * np.sinh(t / 2)**2
    integrand = u0 * np.sinh(t) / np.sqrt(2 * area(du))
    root_phi = t_end[:, 0] / 2 * (integrand @ WEIGHTS)
    eta = np.sqrt(2 * area(1 - u0))[:, 0] / root_phi
    return root_phi**2, eta


def centre_value(phi_s, beta):
    def miss(log_u0):
        return exact_solution(np.exp(log_u0), beta)[0][0] - phi_s
    return np.exp(brentq(miss, np.log(1e-6), np.log(1 - 1e-7), xtol=1e-13))


def eta_exact(phi_s, beta):
    return exact_solution(centre_value(phi_s, beta), beta)[1][0]


def solve_slab(rate, phi_s, source=0.0):
    """Boundary-value solution for u and a second field w driven by the
    same reaction: w'' = source*Phi*rate, w=0 at the face.
    eta is the rate averaged over the slab, straight from its definition."""
    def rhs(x, y):
        g = rate(y[0], y[2])
        return np.vstack([y[1], phi_s * g, y[3], source * phi_s * g])

    def ends(left, right):
        return np.array([left[1], left[3], right[0] - 1, right[2]])

    x = np.linspace(0, 1, 81)
    guess = np.zeros((4, x.size))
    guess[0] = np.exp(-np.sqrt(phi_s) * (1 - x**2) / 2)
    guess[1] = np.sqrt(phi_s) * x * guess[0]
    sol = solve_bvp(rhs, ends, x, guess, tol=1e-8, max_nodes=20000)
    assert sol.success and sol.y[0].min() > -1e-6
    y = sol.sol((NODES + 1) / 2)
    return 0.5 * WEIGHTS @ rate(y[0], y[2]), sol.sol


def slowest_decay(profile, phi_s, beta, n=600):
    """Lowest eigenvalue of -d2/dx2 + Phi*g'(u); positive means stable."""
    h = 1 / n
    u = profile((np.arange(n) + 0.5) * h)[0]
    slope = (1 + beta)**2 * (1 - beta * u) / (1 + beta * u)**3
    diagonal = np.full(n, 2 / h**2)
    diagonal[0], diagonal[-1] = 1 / h**2, 3 / h**2
    return eigh_tridiagonal(diagonal + phi_s * slope,
                            np.full(n - 1, -1 / h**2), select='i',
                            select_range=(0, 0), eigvals_only=True)[0]


# ---- general tests ----
for b, p in [(0.5, 1.0), (3.0, 0.7), (6.0, 1.0), (6.0, 2.5)]:
    direct, prof = solve_slab(lambda u, w: relative_rate(u, b), p)
    assert abs(direct - eta_exact(p, b)) < 2e-6
    assert abs(prof(0.0)[0] - centre_value(p, b)) < 2e-6

for b in (0.5, 1.5, 6.0):  # thin slab: first-order change of eta
    p = 0.002
    direct, _ = solve_slab(lambda u, w: relative_rate(u, b), p)
    predicted = (b - 1) / (3 * (b + 1))
    assert abs((direct - 1) / p - predicted) < 0.01 * abs(predicted)

u0_grid = np.linspace(0.001, 0.99, 500)
for b in (0.1, 0.5, 0.9, 1.0):
    assert np.all(exact_solution(u0_grid, b)[1] < 1)
for b in (1.05, 2.0, 6.0, 8.0):
    etas = exact_solution(u0_grid, b)[1]
    assert etas.max() > 1 and etas.max() < (1 + b)**2 / (4 * b)

beta = 6.0
thick_coeff = (1 + beta) / beta * np.sqrt(
    2 * (np.log(1 + beta) - beta / (1 + beta)))
thick_eta, _ = solve_slab(lambda u, w: relative_rate(u, beta), 9.0)
assert abs(thick_eta - thick_coeff / 3) < 1e-5

# ---- number of steady states ----
log_grid = np.geomspace(1e-4, 0.999, 900)


def single_valued(b):
    return np.all(np.diff(exact_solution(log_grid, b)[0]) < 0)


for b in (1.0, 4.0, 8.0):
    assert single_valued(b)
low, high = 8.0, 30.0
assert not single_valued(high)
for _ in range(22):
    middle = (low + high) / 2
    if single_valued(middle):
        low = middle
    else:
        high = middle
onset = (low + high) / 2

beta_multi = 30.0
phi_curve = exact_solution(log_grid, beta_multi)[0]
signs = np.sign(np.diff(phi_curve))
turns = np.where(signs[1:] != signs[:-1])[0] + 1
assert len(turns) == 2
phi_multi = np.sqrt(phi_curve[turns[0]] * phi_curve[turns[1]])
excess = phi_curve - phi_multi
states = []
for i in np.where(excess[1:] * excess[:-1] < 0)[0]:
    u0 = brentq(lambda v: exact_solution(v, beta_multi)[0][0] - phi_multi,
                log_grid[i], log_grid[i + 1], xtol=1e-14)
    shot = solve_ivp(
        lambda x, y: [y[1], phi_multi * relative_rate(y[0], beta_multi)],
        (0, 1), [u0, 0], rtol=1e-10, atol=1e-12, dense_output=True)
    assert abs(shot.y[0, -1] - 1) < 1e-6
    states.append((u0, exact_solution(u0, beta_multi)[1][0],
                   slowest_decay(shot.sol, phi_multi, beta_multi)))
assert len(states) == 3
assert states[0][2] > 0 and states[1][2] < 0 and states[2][2] > 0

# ---- peak and range of eta > 1 for the example's beta ----
peak = minimize_scalar(lambda s: -exact_solution(np.exp(s), beta)[1][0],
                       bounds=(np.log(1e-4), np.log(0.9)), method='bounded',
                       options={'xatol': 1e-10})
phi_peak, eta_peak = [v[0] for v in exact_solution(np.exp(peak.x), beta)]
s_cross = brentq(lambda s: exact_solution(np.exp(s), beta)[1][0] - 1,
                 np.log(1e-6), peak.x)
phi_cross = exact_solution(np.exp(s_cross), beta)[0][0]
phi_all, eta_all = exact_solution(np.geomspace(1e-5, 0.999, 900), beta)
assert np.all((eta_all > 1) == (phi_all < phi_cross))

# ---- worked example: rough inputs, SI unless named otherwise ----
R = const.R
torr = const.torr
T = 1300.0
p_total, p_precursor = 100.0, 5.0          # Torr
pore, porosity, tortuosity = 20e-6, 0.4, 3.0
half = 3.5e-3
growth = 0.5                              # um/h at the outer face
M_precursor, M_hcl, M_sic = 0.1495, 0.03646, 0.0401  # kg/mol
density = 3200.0
D_gas, D_gas_hcl = 35e-4, 80e-4           # binary, in hydrogen
# the adsorption heat is only illustrative: beta = 6 at this temperature
# and pressure would need about 200 to 250 kJ/mol
heat_in, activation, adsorption = 200e3, 200e3, 100e3  # J/mol
conductivity, film = 2.0, 5e-3
n_hcl = 3


def pore_diffusion(mass, binary):
    knudsen = pore / 3 * np.sqrt(8 * R * T / (np.pi * mass))
    return knudsen, porosity / tortuosity / (1 / knudsen + 1 / binary)


D_kn, D_eff = pore_diffusion(M_precursor, D_gas)
_, D_eff_hcl = pore_diffusion(M_hcl, D_gas_hcl)
c_s = p_precursor * torr / (R * T)
area_density = 4 * porosity / pore
rate_s = area_density * growth * 1e-6 / 3600 * density / M_sic
k_first = rate_s * (1 + beta)**2 / c_s
phi_ex = half**2 * rate_s / (D_eff * c_s)
eta_ex, profile = solve_slab(lambda u, w: relative_rate(u, beta), phi_ex)
u_mid = profile(0.0)[0]
assert abs(eta_ex - eta_exact(phi_ex, beta)) < 2e-6 and eta_ex > 1
decay = slowest_decay(profile, phi_ex, beta)
assert decay > 0
centre_factor = relative_rate(u_mid, beta)

# cooling by the endothermic reaction; w = T - T_face in kelvin
cool_max = heat_in * D_eff * c_s / conductivity


def cooled_rate(u, w):
    shift = (1 / T - 1 / (T + w)) / R
    k_factor = np.exp(activation * shift)
    K_factor = np.exp(-adsorption * shift)
    return k_factor * u * (1 + beta)**2 / (
        1 + beta * K_factor * np.abs(u))**2


eta_cool, prof_cool = solve_slab(cooled_rate, phi_ex, cool_max)
mid = prof_cool(0.0)
assert abs(mid[2] + cool_max * (1 - mid[0])) < 1e-5
assert mid[2] < 0 and eta_cool > 1

# HCl inhibition; w = c_HCl/c_surface, ratio = K_HCl/K
supply = n_hcl * D_eff / D_eff_hcl


def eta_with_hcl(ratio, phi_s=phi_ex):
    def rate(u, w):
        return u * (1 + beta)**2 / (
            1 + beta * np.abs(u) + ratio * beta * np.abs(w))**2
    value, prof = solve_slab(rate, phi_s, -supply)
    y = prof(0.0)
    assert abs(y[2] - supply * (1 - y[0])) < 1e-5
    return value, y[2]


def beta_reduced(ratio):
    kappa = supply * ratio * beta
    return (beta - kappa) / (1 + kappa)


eta_hcl, hcl_mid = eta_with_hcl(0.1)
assert abs(eta_hcl - eta_exact(phi_ex, beta_reduced(0.1))) < 5e-6
ratio_thin = (beta - 1) / (2 * beta * supply)
assert eta_with_hcl(0.95 * ratio_thin, 0.01)[0] > 1
assert eta_with_hcl(1.05 * ratio_thin, 0.01)[0] < 1
b_crit = brentq(lambda b: eta_exact(phi_ex, b) - 1, 1.0, beta)
ratio_crit = (beta - b_crit) / (1 + b_crit) / (supply * beta)
assert abs(eta_with_hcl(ratio_crit)[0] - 1) < 1e-5

# flow from mole change: D_eff divided by at most 1+(n_hcl-1)*x_face if
# HCl hinders the precursor no more than hydrogen does; the stronger
# friction with outgoing HCl raises the face resistance by about 30%.
# film_drop also leaves out this friction, which makes it about 20%
flow_factor = 1 + (n_hcl - 1) * p_precursor / p_total
eta_flow = eta_exact(phi_ex * flow_factor, beta)
film_drop = eta_ex * rate_s * half * film / (D_gas * c_s)
diffusion_time = porosity * half**2 / D_eff
fill_time = pore / 2 / (growth * 1e-6 * centre_factor)  # hours


def show(label, value, unit='', digits=4):
    print(f'{label}: {value:.{digits}g} {unit}'.rstrip())


show('Temperature', T, 'K')
show('Total pressure', p_total, 'Torr')
show('Precursor pressure at face', p_precursor, 'Torr')
show('Pore diameter', pore * 1e6, 'um')
show('Porosity', porosity)
show('Tortuosity', tortuosity)
show('Half-thickness', half * 1e3, 'mm')
show('Growth rate at face', growth, 'um/h')
show('SiC density', density / 1000, 'g/cm3')
show('Binary diffusivity, precursor in H2', D_gas * 1e4, 'cm2/s')
show('Binary diffusivity, HCl in H2', D_gas_hcl * 1e4, 'cm2/s')
show('Knudsen diffusivity, precursor', D_kn * 1e4, 'cm2/s')
show('Effective diffusivity, precursor', D_eff * 1e4, 'cm2/s')
show('Effective diffusivity, HCl', D_eff_hcl * 1e4, 'cm2/s')
show('Face concentration', c_s, 'mol/m3')
show('Pore area per volume', area_density, '1/m')
show('Volumetric rate at face', rate_s, 'mol/(m3 s)')
show('beta = K c_face', beta)
show('K per precursor pressure', beta / p_precursor, '1/Torr')
show('First-order constant k', k_first, '1/s')
show('Phi', phi_ex)
show('Thiele modulus (1+beta)sqrt(Phi)', (1 + beta) * np.sqrt(phi_ex))
show('Surface reaction order', (1 - beta) / (1 + beta))
show('Centre concentration / face', u_mid)
show('Effectiveness eta, isothermal', eta_ex, digits=5)
show('Mean growth rate', growth * eta_ex, 'um/h')
show('Centre growth rate', growth * centre_factor, 'um/h')
show('Upper bound on eta', (1 + beta)**2 / (4 * beta))
show('Mean rate / largest isothermal rate',
     eta_ex * 4 * beta / (1 + beta)**2)
show('Peak eta at beta=6', eta_peak)
show('Phi at peak eta', phi_peak)
show('Phi where eta returns to 1', phi_cross)
show('Half-thickness where eta returns to 1',
     half * 1e3 * np.sqrt(phi_cross / phi_ex), 'mm')
show('Thick-slab coefficient A', thick_coeff)
show('Lowest stability eigenvalue, example', decay)
show('beta at onset of multiple states', onset)
show('Phi of three-state case, beta=30', phi_multi)
for name, state in zip(('low', 'middle', 'high'), states):
    print(f'beta=30 {name} state: u0={state[0]:.4f}, eta={state[1]:.4f}, '
          f'eigenvalue={state[2]:.3f}')
print(f'Heat absorbed, activation, adsorption: {heat_in/1e3:.0f}, '
      f'{activation/1e3:.0f}, {adsorption/1e3:.0f} kJ/mol')
show('Preform thermal conductivity', conductivity, 'W/(m K)')
show('Centre temperature minus face', mid[2], 'K')
show('eta with cooling', eta_cool, digits=5)
show('Centre HCl / face precursor, K_HCl=0.1K', hcl_mid)
show('eta with K_HCl=0.1K', eta_hcl)
show('K_HCl/K removing thin-slab excess', ratio_thin)
show('K_HCl/K giving eta=1 in example', ratio_crit)
show('eta with mole-change correction, no extra HCl friction', eta_flow)
show('Gas film thickness', film * 1e3, 'mm')
show('Film concentration drop / face value, no HCl friction', film_drop)
show('Gas diffusion time', diffusion_time, 's')
show('Pore filling time at centre rate', fill_time, 'h')
print('ALL CHECKS PASSED')
```

Printed output:

```
Temperature: 1300 K
Total pressure: 100 Torr
Precursor pressure at face: 5 Torr
Pore diameter: 20 um
Porosity: 0.4
Tortuosity: 3
Half-thickness: 3.5 mm
Growth rate at face: 0.5 um/h
SiC density: 3.2 g/cm3
Binary diffusivity, precursor in H2: 35 cm2/s
Binary diffusivity, HCl in H2: 80 cm2/s
Knudsen diffusivity, precursor: 28.61 cm2/s
Effective diffusivity, precursor: 2.099 cm2/s
Effective diffusivity, HCl: 4.48 cm2/s
Face concentration: 0.06167 mol/m3
Pore area per volume: 8e+04 1/m
Volumetric rate at face: 0.8867 mol/(m3 s)
beta = K c_face: 6
K per precursor pressure: 1.2 1/Torr
First-order constant k: 704.5 1/s
Phi: 0.8392
Thiele modulus (1+beta)sqrt(Phi): 6.412
Surface reaction order: -0.7143
Centre concentration / face: 0.2951
Effectiveness eta, isothermal: 1.5163
Mean growth rate: 0.7581 um/h
Centre growth rate: 0.9418 um/h
Upper bound on eta: 2.042
Mean rate / largest isothermal rate: 0.7427
Peak eta at beta=6: 1.67
Phi at peak eta: 0.9651
Phi where eta returns to 1: 2.964
Half-thickness where eta returns to 1: 6.578 mm
Thick-slab coefficient A: 1.722
Lowest stability eigenvalue, example: 1.05
beta at onset of multiple states: 9.148
Phi of three-state case, beta=30: 0.5021
beta=30 low state: u0=0.0009, eta=3.2386, eigenvalue=7.397
beta=30 middle state: u0=0.1231, eta=2.6948, eigenvalue=-4.925
beta=30 high state: u0=0.6555, eta=1.2870, eigenvalue=1.555
Heat absorbed, activation, adsorption: 200, 200, 100 kJ/mol
Preform thermal conductivity: 2 W/(m K)
Centre temperature minus face: -0.8751 K
eta with cooling: 1.4648
Centre HCl / face precursor, K_HCl=0.1K: 0.7168
eta with K_HCl=0.1K: 1.172
K_HCl/K removing thin-slab excess: 0.2965
K_HCl/K giving eta=1 in example: 0.2529
eta with mole-change correction, no extra HCl friction: 1.656
Gas film thickness: 5 mm
Film concentration drop / face value, no HCl friction: 0.109
Gas diffusion time: 0.02335 s
Pore filling time at centre rate: 10.62 h
ALL CHECKS PASSED
```
